\section*{Threshold branch point and analytic continuation in the coupling constant}

An added attraction $-\lambda U$ gives a Hamiltonian $H$ a bound state once $\lambda$ exceeds a threshold value $\lambda_0$. This page derives how the wave number of that state depends on $\lambda$ near $\lambda_0$, and how bound-state data continued to $\lambda=0$ give the position and width of a resonance of $H$. Route 1 works with the differential equation and its Jost function. Route 2 works with an integral operator and perturbation theory for its eigenvalue.

\subsection*{Conventions and premises}

Lengths are measured in a unit $R$ and energies in $\varepsilon=\hbar^2/(2mR^2)$, where $m$ is the mass of the particle. We write $E=k^2=-\kappa^2$ with $k=i\kappa$. In the partial wave $l$, the radial equation of $H-\lambda U$ is
\begin{equation}\label{radial}
-u''+\Big[\frac{l(l+1)}{r^2}+Y(r)\Big]u=-\kappa^2u,\qquad Y=V-\lambda U,
\end{equation}
where $V$ is the potential in $H$. A solution that is regular at the origin and proportional to $e^{-\kappa r}=e^{ikr}$ at infinity is a bound state for $\kappa>0$ and a virtual state for $\kappa<0$. It is a resonance for $\mathrm{Re}\,k>0$ and $\mathrm{Im}\,k<0$, and we then write $E=E_r-i\Gamma/2$. A \emph{threshold state} is a regular solution at $\kappa=0$ that behaves as $r^{-l}$ at infinity. There are two premises.

\begin{itemize}
\item[P1.] $V$ and $U$ are real, central, bounded and piecewise continuous, and they decay faster than any exponential. Also $U\ge0$, with $U>0$ on some interval. A Gaussian $U$ meets these conditions.
\item[P2.] $H$ has neither a bound state nor a threshold state in the partial wave $l$.
\end{itemize}

Let $\lambda_0$ be the smallest positive coupling with a threshold state $u_0$. We normalise this state by $r^lu_0\to1$ at infinity and define
\begin{equation}
J=\int_0^\infty Uu_0^2\,dr>0,\qquad N=\int_0^\infty u_0^2\,dr .
\end{equation}
Because $u_0^2$ falls as $r^{-2l}$, the norm $N$ is finite for $l\ge1$ and infinite for $l=0$.

Both routes use two solutions of \eqref{radial} with $Y=0$. The regular one, $f$, starts as $r^{l+1}$. The other, $w$, is $r^{-l}e^{-\kappa r}$ times a polynomial of degree $l$ in $\kappa r$ with constant term 1. Their Wronskian is $wf'-w'f=2l+1$. The power series of the modified Bessel functions of half-integer order split $w$ into an even and an odd part in $\kappa$:
\begin{equation}\label{split}
w=v+\frac{(-1)^{l+1}\kappa^{2l+1}}{(2l+1)\,d_l}\,f,\qquad d_l=[(2l-1)!!]^2 .
\end{equation}
Here $v$ and $f$ are entire functions of $\kappa^2$, and $d_0=d_1=1$, $d_2=9$. For $l=0$ this is $e^{-\kappa r}=\cosh\kappa r-\sinh\kappa r$. For $l=2$ one has $w=r^{-2}e^{-\kappa r}(1+\kappa r+\kappa^2r^2/3)$, with odd part $-\kappa^5f/45$.

\subsection*{The result}

The coupling $\lambda(\kappa)$ that produces a state with given $\kappa$ is analytic at $\kappa=0$, and
\begin{equation}\label{swave}
\lambda-\lambda_0=\frac{\kappa}{J}+O(\kappa^2)\qquad(l=0),
\end{equation}
\begin{equation}\label{series}
\lambda-\lambda_0=\frac NJ\kappa^2+\dots+\frac{(-1)^l}{d_lJ}\kappa^{2l+1}+O(\kappa^{2l+2})\qquad(l\ge1).
\end{equation}
The dots stand for even powers from $\kappa^4$ to $\kappa^{2l}$, which are absent for $l=1$. The inverse function is linear at threshold for $l=0$ and has a square-root branch point for $l\ge1$:
\begin{equation}\label{branch}
k=\begin{cases}iJ(\lambda-\lambda_0)+O\big((\lambda-\lambda_0)^2\big),&l=0,\\[2pt]
\pm i\sqrt{J/N}\,(\lambda-\lambda_0)^{1/2}+O(\lambda-\lambda_0),&l\ge1.\end{cases}
\end{equation}
For $l\ge1$, a rational fit with this branch point and real parameters $a$ and $b$ is
\begin{equation}\label{fit}
\lambda(\kappa)=\lambda_0\,\frac{\kappa^2+2a^2\kappa+a^4+b^2}{a^4+b^2+2a^2\kappa}.
\end{equation}
For nonzero $a$ and $b$, its continuation to $\lambda=0$ gives a resonance with
\begin{equation}\label{pole}
E_r=b^2-a^4,\qquad \Gamma=4a^2|b| .
\end{equation}

\subsection*{Route 1: zeros of the Jost function}

\paragraph{Step 1: the condition for a state.}
Let $\varphi$ be the solution of \eqref{radial} that starts as $r^{l+1}$. It obeys a Volterra equation whose iteration converges for all $\kappa$ and $\lambda$. Hence $\varphi$ is entire in $\kappa^2$ and $\lambda$ and grows at most exponentially with $r$. The equations for $\varphi$ and $w$ give $(w\varphi'-w'\varphi)'=wY\varphi$, and this Wronskian equals $2l+1$ at the origin. We define the Jost function as its value at infinity:
\begin{equation}\label{jost}
D(\kappa,\lambda)=\lim_{r\to\infty}(w\varphi'-w'\varphi)=2l+1+\int_0^\infty wY\varphi\,dr .
\end{equation}
By P1 the integral converges for every complex $\kappa$, so $D$ is entire in both variables. It vanishes if and only if $\varphi$ becomes a multiple of $w$ at large $r$. Bound states, virtual states and resonances are therefore zeros of one function.

Inserting \eqref{split} into \eqref{jost} separates the parities:
\begin{equation}\label{parity}
D=A(\kappa^2,\lambda)+\frac{(-1)^{l+1}\kappa^{2l+1}}{(2l+1)\,d_l}\,B(\kappa^2,\lambda),
\end{equation}
with $A=2l+1+\int vY\varphi\,dr$ and $B=\int fY\varphi\,dr$.

\paragraph{Step 2: two coefficients at threshold.}
At $\kappa=0$ and $\lambda=\lambda_0$ we have $D=0$ and $\varphi=Cu_0$ with a constant $C\ne0$. The integrand of $B$ is the derivative of $f\varphi'-f'\varphi$, which vanishes at the origin. With $f=r^{l+1}$ and $\varphi\to Cr^{-l}$, its value at infinity gives
\begin{equation}
B(0,\lambda_0)=-(2l+1)\,C .
\end{equation}
The leading odd term of $D$ is thus $(-1)^lC\kappa^{2l+1}/d_l$.

Next we differentiate \eqref{radial} with respect to $\lambda$. At threshold, $\dot\varphi=\partial\varphi/\partial\lambda$ solves the zero-energy equation with the source $CUu_0$ on the right, so that
\begin{equation}
(u_0\dot\varphi'-u_0'\dot\varphi)'=-CUu_0^2 .
\end{equation}
The bracket vanishes at the origin. At infinity $u_0$ turns into $w=r^{-l}$, and the bracket tends to $\partial D/\partial\lambda$. Integration gives
\begin{equation}\label{dlam}
\frac{\partial D}{\partial\lambda}(0,\lambda_0)=-CJ\ne0 .
\end{equation}

\paragraph{Step 3: solving for the coupling.}
By \eqref{dlam} and the analytic implicit function theorem, $D=0$ has a unique solution $\lambda(\kappa)$ near $(0,\lambda_0)$, and it is analytic. The same theorem solves $A=0$ by a function $\lambda_e(\kappa^2)$ that contains even powers alone. Expanding \eqref{parity} about $\lambda_e$ gives
\begin{equation}\label{odd}
\lambda(\kappa)=\lambda_e(\kappa^2)+\frac{(-1)^l}{d_lJ}\kappa^{2l+1}+O(\kappa^{2l+2}).
\end{equation}
For $l=0$ the odd term is the leading one, and \eqref{swave} follows.

For $l\ge1$ we still need the coefficient of $\kappa^2$. Take a small $\kappa>0$, and let $u_\kappa$ be the bound state at coupling $\lambda(\kappa)$, normalised to approach $w$ at infinity. The two radial equations give $(u_0u_\kappa'-u_0'u_\kappa)'=[\kappa^2-(\lambda-\lambda_0)U]u_0u_\kappa$. The Wronskian vanishes at both ends, so
\begin{equation}\label{overlap}
(\lambda-\lambda_0)\int_0^\infty Uu_0u_\kappa\,dr=\kappa^2\int_0^\infty u_0u_\kappa\,dr .
\end{equation}
As $\kappa\to0$, $u_\kappa$ tends to $u_0$ at every $r$. Since $0<w\le r^{-l}$, the product $u_0u_\kappa$ is bounded at large $r$ by a constant times $r^{-2l}$, which is integrable for $l\ge1$. Dominated convergence turns the two integrals in \eqref{overlap} into $J$ and $N$. The coefficient is $N/J$, which together with \eqref{odd} proves \eqref{series}.

\paragraph{Step 4: the branch point.}
For $l=0$ the leading terms of $D/C$ are $\kappa-J(\lambda-\lambda_0)$. The zero in $\kappa$ is simple and moves analytically with $\lambda$, which is the first line of \eqref{branch}. The bound state passes through $\kappa=0$ and becomes a virtual state.

For $l\ge1$ the leading terms are $N\kappa^2-J(\lambda-\lambda_0)$, so the zero at $\lambda_0$ is double. By the Weierstrass preparation theorem, the nearby zeros are the roots of
\begin{equation}
\kappa^2+\beta(\lambda)\kappa+\gamma(\lambda)=0,
\end{equation}
where $\beta$ and $\gamma$ are analytic, both vanish at $\lambda_0$, and $\gamma'(\lambda_0)=-J/N$. The discriminant is $\beta^2-4\gamma=4(J/N)(\lambda-\lambda_0)+O((\lambda-\lambda_0)^2)$. Its zero is simple, so a circuit around $\lambda_0$ exchanges the two roots. The quadratic formula gives the second line of \eqref{branch}. A bound and a virtual state meet at $\lambda_0$ and leave the real $\kappa$ axis as a conjugate pair.

\paragraph{Step 5: continuation and fit.}
By the identity theorem, $D(\kappa,\lambda(\kappa))=0$ persists along any path on which $\lambda(\kappa)$ can be continued. A zero $\kappa_r$ of the continued function is therefore a zero of $D(\kappa,0)$, that is, a state of $H$ itself. For a resonance we name its real and imaginary parts by
\begin{equation}\label{names}
k_r=|b|-ia^2,\qquad \kappa_r=-ik_r=-a^2-i|b| .
\end{equation}
Since $D$ is real for real arguments, $\kappa_r^*$ is a zero too. The monic polynomial of lowest degree with both zeros is
\begin{equation}
P(\kappa)=(\kappa-\kappa_r)(\kappa-\kappa_r^*)=\kappa^2+2a^2\kappa+a^4+b^2 .
\end{equation}
We now make the approximation of this route: up to a factor without zeros, $D$ is replaced by $P(\kappa)-\lambda Q(\kappa)$ with $Q$ of first degree. Step 4 requires a double zero at $\kappa=0$ when $\lambda=\lambda_0$. Thus $P-\lambda_0Q=\kappa^2$, which fixes
\begin{equation}
Q(\kappa)=\frac{a^4+b^2+2a^2\kappa}{\lambda_0}.
\end{equation}
The condition $P-\lambda Q=0$ is then \eqref{fit}. Squaring \eqref{names} gives $E=k_r^2=b^2-a^4-2ia^2|b|$, which is \eqref{pole}.

\subsection*{Route 2: perturbation of an integral operator}

\paragraph{Step 1: the coupling as an eigenvalue.}
The free radial Green function is $g=f(r_<)w(r_>)/(2l+1)$, where $r_<$ and $r_>$ are the smaller and the larger of $r$ and $r'$. By \eqref{split},
\begin{equation}\label{green}
g(\kappa;r,r')=g_e(\kappa^2;r,r')+\frac{(-1)^{l+1}\kappa^{2l+1}}{(2l+1)^2d_l}\,f(r)f(r'),
\end{equation}
with $g_e$ even in $\kappa$. Multiplied by $e^{-\mu(r+r')}$, this kernel is a Hilbert--Schmidt operator that is analytic for $|\kappa|<\mu$. By P1, $V$ and $U^{1/2}$ absorb such weights for any $\mu>0$. The analytic Fredholm theorem then continues the weighted resolvent of $H$,
\begin{equation}
G(\kappa)=(H+\kappa^2)^{-1}=(1+gV)^{-1}g,
\end{equation}
as a meromorphic function of $\kappa$. A null vector of $1+gV$ at $\kappa=0$ would be a threshold state of $H$. P2 excludes it, so $G$ is analytic there.

A state of $H-\lambda U$ satisfies $u=\lambda GUu$. With $\chi=U^{1/2}u$ this becomes the Birman--Schwinger equation
\begin{equation}\label{bs}
K(\kappa)\chi=\frac1\lambda\,\chi,\qquad K=U^{1/2}GU^{1/2}.
\end{equation}
For $\kappa\ge0$ the operator $K$ is compact, self-adjoint and, by P2, non-negative. The largest eigenvalue of $K(0)$ is $1/\lambda_0$, with normalised eigenvector $U^{1/2}u_0/\sqrt J$. It is simple, because the regular solutions of \eqref{radial} form a one-dimensional space. An isolated simple eigenvalue of an analytic family of operators is analytic (Rellich--Kato theorem). Hence $\lambda(\kappa)$ is analytic at $\kappa=0$.

\paragraph{Step 2: the first-order shift.}
A change $\delta g$ of the free kernel changes $G$ in first order by $\delta G=(1-GV)\,\delta g\,(1-VG)$. Define the short-range source
\begin{equation}
s=(\lambda_0U-V)u_0,\qquad u_0=g(0)\,s .
\end{equation}
From $G(0)Uu_0=u_0/\lambda_0$ we get $(1-VG(0))Uu_0=s/\lambda_0$. The first-order shift of the eigenvalue in \eqref{bs} is the expectation value of $\delta K$, namely $\langle s|\delta g|s\rangle/(\lambda_0^2J)$. Since $\delta(1/\lambda)=-\delta\lambda/\lambda_0^2$, this gives
\begin{equation}\label{shift}
\delta\lambda=-\frac{\langle s|\delta g|s\rangle}{J}.
\end{equation}

\paragraph{Step 3: the first odd power.}
With $g_e$ in place of $g$, the eigenvalue would be even in $\kappa$. The lowest odd power therefore comes from the second term of \eqref{green}, taken in first order and with $f=r^{l+1}$. Mixed terms with the even part carry at least one more factor $\kappa^2$.

The integral that is needed follows from the normalisation of $u_0$. At large $r$, the equation $u_0=g(0)s$ reads $u_0\to r^{-l}\int r'^{\,l+1}s\,dr'/(2l+1)$, so that $\int r^{l+1}s\,dr=2l+1$. Inserting this into \eqref{shift} gives
\begin{equation}\label{odd2}
\delta\lambda_{\rm odd}=-\frac1J\,\frac{(-1)^{l+1}\kappa^{2l+1}}{(2l+1)^2d_l}\,(2l+1)^2=\frac{(-1)^l}{d_lJ}\,\kappa^{2l+1}.
\end{equation}
For $l=0$ this is \eqref{swave}.

\paragraph{Step 4: the quadratic term.}
For $l\ge1$ the difference $g(\kappa)-g(0)$ starts with $\kappa^2$, so \eqref{shift} also gives that coefficient. We evaluate it in momentum space. With the spherical Bessel function $j_l$, let
\begin{equation}
\hat s(p)=\sqrt{2/\pi}\int_0^\infty pr\,j_l(pr)\,s(r)\,dr ,
\end{equation}
which is $O(p^{l+1})$ at small $p$. In this representation $g$ multiplies by $1/(p^2+\kappa^2)$, and for $\kappa>0$
\begin{equation}
\langle s|g(\kappa)-g(0)|s\rangle=-\kappa^2\int_0^\infty\frac{\hat s(p)^2\,dp}{p^2(p^2+\kappa^2)} .
\end{equation}
As $\kappa\to0$, the integral increases monotonically to $\int\hat s^2p^{-4}\,dp$, which is finite for $l\ge1$. The transform of $u_0$ is $\hat s/p^2$, so by Parseval's theorem this limit is $N$. Equation \eqref{shift} gives the term $N\kappa^2/J$, and with \eqref{odd2} we have \eqref{series}.

\paragraph{Step 5: inverting the series.}
For $l=0$ the derivative $\lambda'(0)=1/J$ is nonzero, and the inverse function theorem gives the first line of \eqref{branch}. For $l\ge1$ we write $\lambda-\lambda_0=\kappa^2h(\kappa)^2$, where $h$ is analytic and $h(0)=\sqrt{N/J}$. The variable $t=\kappa h(\kappa)$ has a nonzero derivative at the origin, so $\kappa$ is a convergent power series in $t$ that starts with $\sqrt{J/N}\,t$. Since $t=\pm(\lambda-\lambda_0)^{1/2}$, this is the second line of \eqref{branch}.

\paragraph{Step 6: continuation and fit.}
If the continued function $\lambda(\kappa)$ tends to zero at $\kappa_r$, the eigenvalue $1/\lambda$ of $K$ grows without bound. Then $K$, and with it the continued resolvent of $H$, has a pole at $\kappa_r$. To locate it for $l\ge1$, we divide out the known threshold behaviour and define
\begin{equation}\label{Fdef}
F(\kappa)=\frac{\lambda_0\kappa^2}{\lambda(\kappa)-\lambda_0},\qquad \lambda=\lambda_0\,\frac{\kappa^2+F}{F}.
\end{equation}
By \eqref{series}, $F$ is analytic at the origin, with $F(0)=\lambda_0J/N$. For $\kappa>0$, the largest eigenvalue of \eqref{bs} corresponds to the minimum principle
\begin{equation}\label{ritz}
\lambda(\kappa)=\min_u\frac{\langle u|H|u\rangle+\kappa^2\langle u|u\rangle}{\langle u|U|u\rangle}.
\end{equation}
A minimum of linear functions of $\kappa^2$ is concave in $\kappa^2$. The chord slope $(\lambda-\lambda_0)/\kappa^2$ therefore cannot increase with $\kappa$, and $F$ cannot decrease.

The approximation of this route replaces $F$ by the straight line $F_0+F_1\kappa$ through its values at two points $0<\kappa_1<\kappa_2$. Since $F_1\ge0$, we can define a real $a$, and then $b$, by
\begin{equation}\label{params}
a^2=\frac{F_1}{2}=\frac{F(\kappa_2)-F(\kappa_1)}{2(\kappa_2-\kappa_1)},\qquad b^2=F_0-a^4=F(\kappa_1)-2a^2\kappa_1-a^4 .
\end{equation}
With this line, \eqref{Fdef} becomes \eqref{fit}. Its numerator is $(\kappa+a^2)^2+b^2$, so for $b^2>0$ its zeros are $\kappa=-a^2\pm i|b|$. The lower sign has $\mathrm{Re}\,k>0$. For it, $E=-\kappa^2=b^2-a^4-2ia^2|b|$, which is \eqref{pole}. The position $E_r$ is positive when $|b|>a^2$.

\subsection*{Consequences for the width}

Take $l\ge1$ and $\lambda$ slightly below $\lambda_0$, and put $\kappa=-ik$ in \eqref{series}. The even terms form a real polynomial in $E$, and the first odd term becomes $-ik^{2l+1}/(d_lJ)$. Separating real and imaginary parts gives, to leading order in $\lambda_0-\lambda$,
\begin{equation}\label{width}
E_r=\frac JN(\lambda_0-\lambda),\qquad \Gamma=\frac{2E_r^{\,l+1/2}}{d_lN}.
\end{equation}
The width near threshold is thus set by the first odd power of $\kappa$. The fit \eqref{fit} has the expansion
\begin{equation}
\frac{\lambda}{\lambda_0}=1+\frac{\kappa^2}{a^4+b^2}-\frac{2a^2\kappa^3}{(a^4+b^2)^2}+O(\kappa^4).
\end{equation}
It has no linear term and so cannot reproduce \eqref{swave}. For $l=1$ it has the same leading powers as \eqref{series}, and as $\kappa_1,\kappa_2\to0$ the parameters tend to $F_0=\lambda_0J/N$ and $F_1=\lambda_0J/N^2$.

For $l\ge2$ the series \eqref{series} has no cubic term, so $F'(0)=0$. The fit keeps the square-root branch point, but its $a^2$ measures the slope of $F$ between the chosen points and is not a threshold coefficient. As both points approach zero, $a^2$ and the fitted width tend to zero, whatever the width of the resonance of $H$.

\subsection*{A model of the ${}^2\Pi_g$ resonance of $\mathrm{N}_2^-$}

A $\pi_g$ orbital has even parity and one unit of angular momentum about the molecular axis, so its lowest partial wave is $l=2$. We model the resonance by one electron with $l=2$ in a central well, to which a Gaussian attraction is added:
\begin{equation}
V=\begin{cases}-V_0(1-r^2),&r<1,\\0,&r\ge1,\end{cases}\qquad U=e^{-r^2/\sigma^2}.
\end{equation}
The assumed parameters are a well radius $R$ of 0.2 nm, a depth $V_0$ of 40 and a range $\sigma$ of 1, the last two in the units $\varepsilon$ and $R$. The energy unit $\varepsilon$ is then 0.952 eV. All numbers below belong to this model and are not properties of the molecule.

\paragraph{Direct solution at $\lambda=0$.}
Inside the well the regular solution is $r^3e^{-\omega r^2/2}M(\eta,\tfrac72,\omega r^2)$. Here $M$ is Kummer's function, $\omega=\sqrt{V_0}$ and $\eta=\tfrac74-(\omega^2-\kappa^2)/(4\omega)$. Equating its logarithmic derivative at $r=1$ to that of $w$ gives
\begin{equation}\label{match}
3-\omega+\frac{4\omega\eta}{7}\,\frac{M(\eta+1,\tfrac92,\omega)}{M(\eta,\tfrac72,\omega)}=-2-\frac{\kappa^2(1+\kappa)}{\kappa^2+3\kappa+3}.
\end{equation}
At $\kappa=0$ the assumed depth gives $\eta>0$ and a left side greater than $-2$. The zero-energy solution therefore has no node and grows as $r^3$, so P2 holds. A resonance root of \eqref{match}, written in the form \eqref{names}, stands in the last row of the table.

\paragraph{Bound-state data and fits.}
We evaluate \eqref{ritz} in the 30 functions $r^3e^{-\alpha_nr^2}$ with $\alpha_n=\alpha_0q^n$ and $n=0,\dots,29$, taking the assumed values 0.001 for $\alpha_0$ and 1.5 for $q$. In this basis, $1/\lambda$ is the largest generalised eigenvalue of the matrix of $U$ relative to that of $H+\kappa^2$. At $\kappa=0$ this gives a threshold coupling $\lambda_0$ of 4.533. At the $\kappa$ values 0.1, 0.2, 1, 2 and 3, the couplings are 4.554, 4.615, 6.498, 11.96 and 20.46. Equations \eqref{Fdef}, \eqref{params} and \eqref{pole}, applied to the unrounded couplings, give the first three rows.

\begin{center}
\begin{tabular}{lcccc}
\hline
$\kappa_1$, $\kappa_2$ & $a^2$ & $|b|$ & $E_r$ (eV) & $\Gamma$ (eV)\\
\hline
0.1, 0.2 & 0.028 & 1.48 & 2.09 & 0.16\\
1, 2 & 0.068 & 1.47 & 2.06 & 0.38\\
2, 3 & 0.059 & 1.48 & 2.09 & 0.34\\
Root of \eqref{match} & 0.106 & 1.45 & 1.98 & 0.58\\
\hline
\end{tabular}
\end{center}

The pair nearest to threshold gives the smallest of the three fitted widths, less than half the width from \eqref{match}. This agrees with $F'(0)=0$ for $l=2$. A width obtained from \eqref{fit} in this partial wave is therefore defined together with the points at which the fit was made.

\subsection*{What each route assumes}

\paragraph{Route 1.}
The Wronskian identities use local potentials in a single radial equation. The decay required in P1 makes $D$ entire, and the sign of $U$ makes $J$ nonzero, which is the condition for solving $D=0$ for $\lambda$. The quadratic term needs a finite $N$, and hence $l\ge1$. Steps 1 to 4 do not use P2, so \eqref{swave}, \eqref{series} and \eqref{branch} hold at any coupling with a threshold state, including the thresholds of excited states. The fit adds the premise that one conjugate pair of zeros, described by $P-\lambda Q$ with linear $Q$, represents $D$ from the bound-state region to $\lambda=0$. That $H$ has a resonance, so that $a$ and $b$ are real, is put in through \eqref{names}.

\paragraph{Route 2.}
The decay in P1 makes the weighted kernel analytic, and $U\ge0$ allows the symmetric form \eqref{bs}. P2 makes $G$ regular at threshold and $K$ non-negative. Perturbation theory needs the eigenvalue $1/\lambda_0$ to be simple. The minimum principle \eqref{ritz} restricts the argument to the lowest state of the partial wave, and in return it proves $a^2\ge0$. The fit adds the premise that $F$ can be replaced by a straight line, both between the data points and out to the complex zero. The condition $b^2>0$ is not guaranteed and has to be checked on the data.

\paragraph{Both routes.}
The two approximations coincide, since $P=\kappa^2+F_0+F_1\kappa$ and $\lambda_0Q=F_0+F_1\kappa$. The threshold laws \eqref{swave}, \eqref{series}, \eqref{branch} and \eqref{width} follow from P1 and P2, and \eqref{pole} follows from \eqref{fit} by algebra. Identifying \eqref{pole} with a resonance of $H$ takes two further premises: the branch $\lambda(\kappa)$ that starts at $\lambda_0$ can be continued to a zero at that resonance, and the rational form represents it along the way.